**Thermal kernel of isothermal trap emission**

The program tests the relation $tJ=(qd/2)\int N(E)K((E-E_m)/kT)\,dE$, with $K(u)=e^{-u-e^{-u}}$ and $E_m=kT\ln(\nu t)$. Here $J$ is the current density, $N(E)$ the trap density at depth $E$, $d$ the film thickness and $\nu$ the attempt rate. It integrates the rate equations for many trap depths and asserts that the resulting weight has the peak position, height and width predicted by the formula. The output gives a full width at half maximum of 2.4464 $kT$, or 63.24 meV at 300 K. Further assertions cover the factor one half from a finite-difference Poisson solution, the kernel moments, the smooth-density expansion, the exponential-tail law and the separation at which two equal levels give two maxima. For a Gaussian trap band in a 100 nm film, the current is obtained by differentiating the stored charge and compared with the kernel integral. The band's full width is read as 117.0 meV instead of 94.2 meV, while its total density is preserved. The program also sizes neglected effects, including energy-dependent attempt rate, tunnelling, retrapping of emitted electrons and leakage. The tunnelling and Poole-Frenkel estimates take every electron to escape along the field, so they overstate the shift when electrons leave in all directions.

The kernel relation and the tabulated currents require contacts that supply no electrons to the film. The retrapping estimate doesn't cover such a supply. At 1 V, a collecting contact with a barrier of only 0.161 eV, equal to the initial Fermi depth, would keep about half the traps full and lower the current at 1 s by about 30%.

## Numerical verification

```python
"""
Result under test: for first-order isothermal emptying of initially full traps,
  t*J(t) = (q*d/2) * integral N(E) K((E-Em)/kT) dE,
  K(u) = exp(-u-exp(-u)),  Em = kT*ln(nu*t),
and K has full width at half maximum 2.446 kT (about 63 meV at 300 K).
E: trap depth below the conduction edge (eV); N: trap density (cm^-3 eV^-1);
nu: attempt rate (1/s); d: film thickness (cm); J: current density (A/cm^2).
Napp = 2*t*J/(q*d*kT) is the density read directly from the current.
The film parameters are rough values in the regime of amorphous InGaZnO.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import fsolve, minimize_scalar
from scipy.special import lambertw, gamma

q = sc.e
T = 300.0
kT = sc.k * T / q
nu = 1e11
d = 100e-7
Nt, E_band, sigma = 1e16, 0.65, 0.040
eps_r = 10.0
eps_cm = eps_r * sc.epsilon_0 / 100
donors = 2e16
voltage = 1.0
Nc = 5e18
mobility = 10.0
mass_ratio = 0.34
leakage = 1e-12
E_mn = 0.10


def kernel(u):
    return np.exp(-u - np.exp(-u))


def peak_and_width(x, y):
    """Peak position, height and full half-maximum width of sampled data."""
    curve = CubicSpline(x, y)
    crit = curve.derivative().roots(extrapolate=False)
    crit = crit[np.isfinite(crit)]
    top = crit[np.argmax(curve(crit))]
    height = float(curve(top))
    cuts = curve.solve(height / 2, extrapolate=False)
    return top, height, cuts.max() - cuts.min()


# Width from the half-maximum equation, against integrated rate equations
x_low = -lambertw(-1 / (2 * np.e), 0).real
x_high = -lambertw(-1 / (2 * np.e), -1).real
width = np.log(x_high / x_low)
t_probe = 1.0
Em_probe = kT * np.log(nu * t_probe)
depths = Em_probe + kT * np.arange(-3, 8.001, 0.05)
rates = nu * np.exp(-depths / kT)
sol = solve_ivp(lambda t, n: -rates * n, (0, t_probe), np.ones(len(depths)),
                method="DOP853", rtol=1e-10, atol=1e-13)
weight = t_probe * rates * sol.y[:, -1]
ode_peak, ode_height, ode_width = peak_and_width(depths, weight)
assert abs(ode_width / kT - width) < 1e-3
assert abs(ode_peak - Em_probe) < 1e-3 * kT
assert abs(ode_height - 1 / np.e) < 1e-5
assert abs(width - 2.45) < 0.005 and abs(1000 * width * kT - 63) < 0.5

# Area, mean and variance of the kernel
area = quad(kernel, -6, 45, limit=200)[0]
mean = quad(lambda u: u * kernel(u), -6, 45, limit=200)[0]
var = quad(lambda u: (u - mean)**2 * kernel(u), -6, 45, limit=200)[0]
assert abs(area - 1) < 1e-8
assert abs(mean - np.euler_gamma) < 1e-7
assert abs(var - np.pi**2 / 6) < 1e-7

# Smooth-density expansion: the remainder must be of third order in kT/width


def expansion_error(s):
    z = 0.7
    shift = z * s - np.euler_gamma
    read = quad(lambda u: kernel(u) * np.exp(-(u + shift)**2 / (2 * s * s)),
                -6, 45, epsabs=1e-12, epsrel=1e-12, limit=300)[0]
    g = np.exp(-z * z / 2)
    return read - g * (1 + np.pi**2 / 12 * (z * z - 1) / s**2)


error_ratio = expansion_error(10.0) / expansion_error(20.0)
assert 7 < error_ratio < 9

# Exponential tail: amplitude and decay exponent from the emission integral
E_tail = 0.050


def tail_tJ(t):
    def integrand(E):
        x = nu * t * np.exp(-E / kT)
        return np.exp(-E / E_tail) * x * np.exp(-x)
    centre = kT * np.log(nu * t)
    return quad(integrand, centre - 6 * kT, centre + 35 * kT,
                epsabs=0, epsrel=1e-10, limit=300)[0]


tail_factor = tail_tJ(1.0) / (kT * np.exp(-Em_probe / E_tail))
tail_power = 1 - np.log10(tail_tJ(10.0) / tail_tJ(1.0))
assert abs(tail_factor - gamma(1 + kT / E_tail)) < 1e-6
assert abs(tail_power - (1 + kT / E_tail)) < 1e-6

# Separation at which two equal sharp levels first give two maxima
y = np.arange(-6, 3, 0.001)


def slope(v):
    x = np.exp(v)
    return x * (1 - x) * np.exp(-x)


def curvature(v):
    x = np.exp(v)
    return x * (1 - 3 * x + x * x) * np.exp(-x)


def count_maxima(s):
    total = kernel(-y) + kernel(-(y + s))
    return np.sum((total[1:-1] > total[:-2]) & (total[1:-1] > total[2:]))


lo, hi = 1.0, 4.0
assert count_maxima(lo) == 1 and count_maxima(hi) == 2
for _ in range(30):
    mid = (lo + hi) / 2
    if count_maxima(mid) > 1:
        hi = mid
    else:
        lo = mid
root = fsolve(lambda p: [slope(p[0]) + slope(p[0] + p[1]),
                         curvature(p[0]) + curvature(p[0] + p[1])],
              [-0.22, 2.03])
resolve = root[1]
assert abs(resolve - hi) < 1e-3

# Factor one half: displacement at the non-collecting contact from Poisson
m = 201
pos = np.linspace(0, d, m)
h = pos[1] - pos[0]
lap = (np.diag(-2 * np.ones(m - 2)) + np.diag(np.ones(m - 3), 1)
       + np.diag(np.ones(m - 3), -1))


def field_profile(charge_density):
    rhs = np.full(m - 2, -charge_density * h * h / eps_cm)
    rhs[-1] -= voltage
    phi = np.concatenate(([0.0], np.linalg.solve(lap, rhs), [voltage]))
    return np.gradient(phi, h, edge_order=2)


F_before = field_profile(q * (donors - Nt))
F_after = field_profile(q * donors)
moved = eps_cm * abs(F_after[0] - F_before[0])
assert abs(moved / (q * Nt * d / 2) - 1) < 1e-6
F_min, F_max = F_after.min(), F_after.max()
F_mean = voltage / d
assert F_min > 0

# Worked example: current from the loss of stored charge
dE = 0.0005
E = np.arange(0.25, 1.05, dE)


def density(e):
    return Nt / (sigma * np.sqrt(2 * np.pi)) * np.exp(
        -(e - E_band)**2 / (2 * sigma**2))


def stored(t):
    left = density(E) * np.exp(-nu * t * np.exp(-E / kT))
    return q * d / 2 * left.sum() * dE


def current(t):
    step = 1e-3
    return (stored(t * (1 - step)) - stored(t * (1 + step))) / (2 * step * t)


def apparent(Em):
    return (density(E) * kernel((E - Em) / kT)).sum() * dE / kT


times = [0.01, 0.1, 1.0, 10.0, 100.0]
rows = []
for t in times:
    Em = kT * np.log(nu * t)
    J = current(t)
    read = 2 * t * J / (q * d * kT)
    assert abs(read / apparent(Em) - 1) < 1e-4
    rows.append((t, Em, J, read, density(Em), density(Em + mean * kT)))

Em_grid = np.arange(0.10, 1.10, 0.001)
app = np.array([apparent(v) for v in Em_grid])
app_total = app.sum() * 0.001
app_mean = (Em_grid * app).sum() / app.sum()
app_sd = np.sqrt(((Em_grid - app_mean)**2 * app).sum() / app.sum())
assert abs(app_total / Nt - 1) < 1e-5
assert abs(app_mean - (E_band - np.euler_gamma * kT)) < 1e-5
assert abs(app_sd - np.sqrt(sigma**2 + np.pi**2 / 6 * kT**2)) < 1e-5
part = (Em_grid > 0.45) & (Em_grid < 0.85)
app_peak, app_height, app_width = peak_and_width(Em_grid[part], app[part])
true_width = 2 * np.sqrt(2 * np.log(2)) * sigma

# Attempt rate that grows exponentially with depth
grid = np.arange(0.50, 1.00, 0.001)
nu_grid = nu * np.exp((grid - E_band) / E_mn)
x_mn = nu_grid * np.exp(-grid / kT)
mn_width = peak_and_width(grid, x_mn * np.exp(-x_mn))[2]
assert abs(mn_width / (width * kT / (1 - kT / E_mn)) - 1) < 1e-3

# Field-assisted tunnelling through a triangular barrier (F in V/cm)
mass = mass_ratio * sc.m_e


def wkb_coefficient(F):
    return (4 / 3 * np.sqrt(2 * mass) * (kT * q)**1.5
            / (q * sc.hbar * F * 100))


def tunnel_factor(F):
    a = wkb_coefficient(F)
    return 1 + quad(lambda z: np.exp(z - a * z**1.5), 0, E_band / kT,
                    limit=200)[0]


barrier = 2 * kT * q
length = barrier / (q * F_mean * 100)
action = 2 * length * np.sqrt(2 * mass * barrier) / sc.hbar * quad(
    lambda s: np.sqrt(1 - s), 0, 1)[0]
assert abs(action / (wkb_coefficient(F_mean) * 2**1.5) - 1) < 1e-6
tun = tunnel_factor(F_mean)
tun_shift = kT * np.log(tun)
tun_spread = kT * np.log(tunnel_factor(F_max) / tunnel_factor(F_min))

# Poole-Frenkel lowering, for a trap that is positive when empty


def pf_lowering(F):
    return np.sqrt(q * F * 100 / (np.pi * eps_r * sc.epsilon_0))


coulomb = q / (4 * np.pi * eps_r * sc.epsilon_0) * 1e9
search = minimize_scalar(lambda r: coulomb / r + F_mean * 1e-7 * r,
                         bounds=(0.1, 100), method="bounded",
                         options={"xatol": 1e-8})
assert abs(search.fun / pf_lowering(F_mean) - 1) < 1e-6
pf_spread = pf_lowering(F_max) - pf_lowering(F_min)

# Other neglected effects
fermi_depth = kT * np.log(Nc / (donors - Nt))
empty_start = 1 / (1 + np.exp((0.50 - fermi_depth) / kT))
retrap = nu / Nc * Nt * d / (mobility * F_min)
leak_density = 2 * times[-1] * leakage / (q * d * kT)

print(f"temperature {T:.0f} K; kT = {1000*kT:.3f} meV")
print(f"half-maximum roots x = {x_low:.5f} and {x_high:.5f}")
print(f"kernel full width = {width:.4f} kT")
print(f"kernel full width at 300 K = {1000*width*kT:.2f} meV")
print(f"width from rate equations = {ode_width/kT:.4f} kT")
print(f"peak height from rate equations = {ode_height:.5f}")
print(f"sharp-level width in time = {width/np.log(10):.3f} decades")
print(f"kernel area = {area:.6f}; mean = {mean:.5f} kT")
print(f"kernel variance = {var:.5f} (kT)^2")
print(f"expansion error ratio, band width doubled = {error_ratio:.2f}")
print(f"two equal levels separate at {resolve:.3f} kT")
print(f"that separation at 300 K = {1000*resolve*kT:.1f} meV")
print(f"tail energy = {1000*E_tail:.0f} meV")
print(f"tail amplitude factor = {tail_factor:.4f}")
print(f"tail current decay exponent = {tail_power:.4f}")
print(f"film thickness = {d*1e7:.0f} nm; attempt rate = {nu:.1e} 1/s")
print(f"trap total = {Nt:.1e} cm^-3; centre = {E_band:.3f} eV")
print(f"trap standard deviation = {1000*sigma:.0f} meV")
print(f"charge moved / (q Nt d) = {moved/(q*Nt*d):.5f}")
print("columns: t (s), Em (eV), J (A/cm^2),")
print("  Napp, N(Em), N(Em+gamma kT) (cm^-3 eV^-1)")
for r in rows:
    print(f"{r[0]:7.2f} {r[1]:.4f} {r[2]:.3e} {r[3]:.3e} {r[4]:.3e} {r[5]:.3e}")
print(f"true peak density = {density(E_band):.3e} cm^-3 eV^-1")
print(f"apparent peak density = {app_height:.3e} cm^-3 eV^-1")
print(f"apparent peak at {app_peak:.4f} eV; mean {app_mean:.4f} eV")
print(f"apparent standard deviation = {1000*app_sd:.2f} meV")
print(f"band full width: true {1000*true_width:.1f} meV")
print(f"band full width: apparent {1000*app_width:.1f} meV")
print(f"apparent total = {app_total:.4e} cm^-3")
print(f"voltage = {voltage:.1f} V; relative permittivity = {eps_r:.0f}")
print(f"donors = {donors:.1e} cm^-3; Nc = {Nc:.1e} cm^-3")
print(f"mobility = {mobility:.0f} cm2/Vs; mass = {mass_ratio:.2f} m_e")
print(f"mean field = {F_mean/1e6:.3f} MV/cm")
print(f"field range when empty = {F_min/1e6:.3f}-{F_max/1e6:.3f} MV/cm")
print(f"energy error per decade of nu = {1000*kT*np.log(10):.1f} meV")
print(f"energy error per 1 K at band centre = {1000*E_band/T:.2f} meV")
print(f"trial energy for growth of nu = {1000*E_mn:.0f} meV")
print(f"kernel width with growing nu = {1000*mn_width:.1f} meV")
print(f"initial Fermi depth = {fermi_depth:.3f} eV")
print(f"initially empty fraction at 0.50 eV = {empty_start:.1e}")
print(f"retrapping probability, emitted electrons only = {retrap:.1e}")
print(f"tunnelling rate factor at mean field = {tun:.2f}")
print(f"tunnelling energy shift = {1000*tun_shift:.1f} meV")
print(f"tunnelling shift spread over film = {1000*tun_spread:.1f} meV")
print(f"Poole-Frenkel lowering if charged = {1000*pf_lowering(F_mean):.1f} meV")
print(f"Poole-Frenkel spread over film at start of emission = {1000*pf_spread:.1f} meV")
print(f"assumed leakage = {leakage:.1e} A/cm^2")
print(f"leakage as density at 100 s = {leak_density:.2e} cm^-3 eV^-1")
print("every check passed")
```

It prints:

```
temperature 300 K; kT = 25.852 meV
half-maximum roots x = 0.23196 and 2.67835
kernel full width = 2.4464 kT
kernel full width at 300 K = 63.24 meV
width from rate equations = 2.4464 kT
peak height from rate equations = 0.36788
sharp-level width in time = 1.062 decades
kernel area = 1.000000; mean = 0.57722 kT
kernel variance = 1.64493 (kT)^2
expansion error ratio, band width doubled = 7.81
two equal levels separate at 2.024 kT
that separation at 300 K = 52.3 meV
tail energy = 50 meV
tail amplitude factor = 0.8869
tail current decay exponent = 1.5170
film thickness = 100 nm; attempt rate = 1.0e+11 1/s
trap total = 1.0e+16 cm^-3; centre = 0.650 eV
trap standard deviation = 40 meV
charge moved / (q Nt d) = 0.50000
columns: t (s), Em (eV), J (A/cm^2),
  Napp, N(Em), N(Em+gamma kT) (cm^-3 eV^-1)
   0.01 0.5357 2.477e-08 1.196e+16 1.686e+15 4.566e+15
   0.10 0.5953 1.099e-08 5.308e+16 3.911e+16 6.077e+16
   1.00 0.6548 1.576e-09 7.611e+16 9.902e+16 8.833e+16
  10.00 0.7143 4.943e-11 2.387e+16 2.738e+16 1.402e+16
 100.00 0.7738 2.706e-13 1.307e+15 8.267e+14 2.429e+14
true peak density = 9.974e+16 cm^-3 eV^-1
apparent peak density = 7.927e+16 cm^-3 eV^-1
apparent peak at 0.6409 eV; mean 0.6351 eV
apparent standard deviation = 51.96 meV
band full width: true 94.2 meV
band full width: apparent 117.0 meV
apparent total = 1.0000e+16 cm^-3
voltage = 1.0 V; relative permittivity = 10
donors = 2.0e+16 cm^-3; Nc = 5.0e+18 cm^-3
mobility = 10 cm2/Vs; mass = 0.34 m_e
mean field = 0.100 MV/cm
field range when empty = 0.082-0.118 MV/cm
energy error per decade of nu = 59.5 meV
energy error per 1 K at band centre = 2.17 meV
trial energy for growth of nu = 100 meV
kernel width with growing nu = 85.3 meV
initial Fermi depth = 0.161 eV
initially empty fraction at 0.50 eV = 2.0e-06
retrapping probability, emitted electrons only = 2.4e-03
tunnelling rate factor at mean field = 2.13
tunnelling energy shift = 19.6 meV
tunnelling shift spread over film = 5.6 meV
Poole-Frenkel lowering if charged = 75.9 meV
Poole-Frenkel spread over film at start of emission = 13.8 meV
assumed leakage = 1.0e-12 A/cm^2
leakage as density at 100 s = 4.83e+15 cm^-3 eV^-1
every check passed
```
